# Why a wider insulator gap weakens metal-induced Fermi-level pinning

Before computing how a gate metal sets the barrier on an insulator, one has to decide whether a functional that gives too small a gap will do, with the band edges moved apart afterwards. Such a correction changes the band edges but leaves the interface charge as it was. If that charge depends on the gap, the response of the barrier to the metal stays wrong. A chain with two bands, joined to a metal, shows how strong the dependence is and what else enters.

The quantity at stake is the slope

\[
S=\frac{d(\text{electron barrier})}{d(\text{metal work function})}.
\]

If \(S=1\), the barrier follows the metal; if \(S=0\), it is pinned. For the model parameters used below, widening the gap at fixed hoppings raises \(S\). The condition on the hoppings matters, as a counterexample below shows.

## The decay length comes from the gap and the hopping

The insulator has site spacing \(d\), hopping \(t>0\) and site energies \(+\Delta,-\Delta,+\Delta,\dots\), starting with \(+\Delta\) at the metal. For a Bloch wave with amplitudes \(a\) and \(b'\) on the two kinds of site,

\[
(E-\Delta)a=2t\cos(kd)\,b',\qquad (E+\Delta)b'=2t\cos(kd)\,a .
\]

Multiplying the two equations and cancelling \(ab'\) gives

\[
E^2=\Delta^2+4t^2\cos^2(kd).
\]

The smallest \(|E|\) is \(\Delta\), at \(kd=\pi/2\), so the gap is \(E_g=2\Delta\). Energies inside the gap need a complex wave number. With \(kd=\pi/2+i\kappa d\), \(\cos(kd)=-i\sinh(\kappa d)\), and therefore

\[
\sinh^2(\kappa d)=\frac{\Delta^2-E^2}{4t^2},\qquad
\sinh(\kappa d)=\frac{E_g}{4t}\ \text{ at midgap}.
\]

The amplitude decays as \(e^{-\kappa x}\) and the density as \(e^{-2\kappa x}\), so the density decay length is \(1/(2\kappa)\). It is set by the ratio of gap to hopping, not by the gap alone.

Let \(\lambda=e^{-\kappa d}\). One site further in, the Bloch factor is \(e^{ikd}=i\lambda\), and the second equation above gives \(b'/a=-2it\sinh(\kappa d)/(E+\Delta)\). Hence

\[
\frac{\psi_2}{\psi_1}=\frac{2t\lambda\sinh(\kappa d)}{\Delta+E},\qquad
\left|\frac{\psi_2}{\psi_1}\right|^2=\lambda^2\,\frac{\Delta-E}{\Delta+E},
\]

where \(4t^2\sinh^2(\kappa d)=(\Delta-E)(\Delta+E)\) was used. A full cell of two sites gives \(|\psi_3/\psi_1|^2=\lambda^4\). At midgap both relations reduce to a factor \(\lambda^2\) per site. Away from midgap \(\kappa\) is smaller, and it vanishes at the band edges, so a Fermi level near an edge has a longer tail.

## How much weight the metal puts into the gap

The metal is a half-filled chain with site energy zero and hopping \(t_m\), joined to the first insulator site by a hopping \(t_c\). The Fermi level is at \(E=0\), the middle of the gap. The density on the first insulator site follows from its Green's function \(G_{11}\).

The metal end has a Green's function \(g_m\). Removing its last site leaves the same endless chain, so \(g_m=1/(E-t_m^2g_m)\). At \(E=0\) this gives \(g_m^2=-1/t_m^2\). The retarded solution, which has a positive density of states, is \(g_m=-i/t_m\).

On the insulator side, the response to a source on site 1 must decay inwards, so its value on site 2 is \(\lambda\) times that on site 1. The equation for site 1 is then

\[
\left(-\Delta-t\lambda-t_c^2g_m\right)G_{11}=1 .
\]

Since \(\Delta=2t\sinh(\kappa d)=t(1/\lambda-\lambda)\), the first two terms add up to \(-t/\lambda\). With \(\Gamma=t_c^2/t_m\),

\[
G_{11}=\frac{1}{-t/\lambda+i\Gamma},\qquad
\rho_1=-\frac{2}{\pi}\,\mathrm{Im}\,G_{11}
=\frac{2\Gamma\lambda^2}{\pi(t^2+\Gamma^2\lambda^2)} .
\]

The factor 2 counts the spins. Summing over all insulator sites multiplies \(\rho_1\) by \(1+\lambda^2+\lambda^4+\dots=1/(1-\lambda^2)\):

\[
N=\frac{2\Gamma\lambda^2}{\pi(t^2+\Gamma^2\lambda^2)(1-\lambda^2)} .
\]

This is the number of gap states per chain and per unit energy. Both \(\lambda^2/(t^2+\Gamma^2\lambda^2)\) and \(1/(1-\lambda^2)\) increase with \(\lambda\). A wider gap at fixed \(t\) lowers \(\lambda\), so it lowers \(N\) for any fixed contact strength \(\Gamma>0\).

Two limits show the cause. For \(E_g\ll4t\), \(1-\lambda^2\approx E_g/(2t)\), and

\[
N\approx\frac{4\Gamma t}{\pi(t^2+\Gamma^2)E_g}.
\]

Here the density on the first site is nearly constant, and \(N\) changes because the tail grows longer or shorter. For \(E_g\gg4t\), \(\lambda\approx2t/E_g\). If also \(\Gamma\lambda\ll t\), then \(N\approx8\Gamma/(\pi E_g^2)\). The weight now sits almost wholly on the first site and falls because the metal wave barely enters it.

When all hoppings are equal, \(\Gamma=t\) and the two factors in the denominator combine:

\[
N=\frac{2\lambda^2}{\pi t(1-\lambda^4)}=\frac{1}{\pi t\sinh(2\kappa d)}
=\frac{2}{\pi E_g\sqrt{1+(E_g/4t)^2}} .
\]

The last step uses \(\sinh2y=2\sinh y\sqrt{1+\sinh^2y}\).

The mean depth of this weight behind the first site is

\[
\langle x\rangle=d\,\frac{\sum_j j\lambda^{2j}}{\sum_j\lambda^{2j}}
=\frac{d\lambda^2}{1-\lambda^2}=\frac{d}{e^{2\kappa d}-1},
\]

because \(\sum_j j\lambda^{2j}=\lambda^2/(1-\lambda^2)^2\). It also falls as the gap widens at fixed \(t\).

## From gap states to pinning

Raise the metal work function by a small amount \(u_0\). Without charge transfer, the insulator bands would rise by \(u_0\) relative to the Fermi level. Let their actual rise be \(v\), taken for now as the same at every depth. Gap states are lifted above the Fermi level and lose \(Nv\) electrons per chain. The insulator side becomes positive, its image charge in the metal is negative, and the resulting dipole lowers the electron energy in the insulator.

Let \(A\) be the area per chain, \(b\) the distance from the metal's image plane to the first insulator site, and \(C=e^2/(\varepsilon_0A)\). A charge at depth \(x\) behind the first site gives a potential step proportional to its distance from the image plane. Taking the contact region as unscreened and the insulator as screened by its electronic permittivity \(\varepsilon\),

\[
v=u_0-CNv\left(b+\frac{\langle x\rangle}{\varepsilon}\right),\qquad
S=\frac{v}{u_0}\approx\frac{1}{1+CN\left(b+\langle x\rangle/\varepsilon\right)} .
\]

At fixed \(\varepsilon\), the fall of \(N\) and \(\langle x\rangle\) makes this estimate of \(S\) rise with the gap. But \(\varepsilon\) is not fixed: a wider gap also makes the insulator harder to polarize, which works the other way.

The permittivity can be found from the same bands. Write \(f=2t\cos(kd)\), \(E_k=\sqrt{\Delta^2+f^2}\) and \(\tan\phi=f/\Delta\). The two band states are \((\cos\frac{\phi}{2},\sin\frac{\phi}{2})\) and \((-\sin\frac{\phi}{2},\cos\frac{\phi}{2})\). The position operator acts as \(i\,\partial/\partial k\), so its matrix element between the bands has magnitude \(|\phi'|/2=\Delta|f'|/(2E_k^2)\), the prime denoting \(d/dk\). A potential energy \(Fx\) lowers the energy of each valence electron by \(F^2|x_{cv}|^2/(2E_k)\). Equating this to \(\alpha F^2/2\) and counting two spins gives, per two-site cell,

\[
\alpha=\left\langle\frac{2|x_{cv}|^2}{E_k}\right\rangle
=\left\langle\frac{\Delta^2f'^2}{2E_k^5}\right\rangle,\qquad
\varepsilon=1+\frac{C\alpha}{2d},
\]

with the average taken over the band. No local-field correction arises in the bulk of this model: the chain is symmetric about each site, so a uniform field, which is odd, changes no site charge to first order.

In the narrow-gap limit the average is dominated by \(kd\) near \(\pi/2\). Setting \(kd=\pi/2+\theta\), so that \(f'^2\approx4t^2d^2\) and \(E_k^2\approx\Delta^2+4t^2\theta^2\),

\[
\alpha\approx\frac{2\Delta^2t^2d^2}{\pi}\int_{-\infty}^{\infty}
\frac{d\theta}{(\Delta^2+4t^2\theta^2)^{5/2}}
=\frac{4td^2}{3\pi\Delta^2},
\]

since the integral equals \(2/(3t\Delta^4)\). Thus \(\varepsilon\approx C\alpha/(2d)=8Ctd/(3\pi E_g^2)\). For equal hoppings, \(N\langle x\rangle\approx[2/(\pi E_g)](2td/E_g)\), and so

\[
\frac{CN\langle x\rangle}{\varepsilon}\to\frac{3}{2},\qquad
CNb\to\frac{2Cb}{\pi E_g}.
\]

Within the estimate, then, the longer tail and the stronger screening of a narrow-gap insulator cancel in the depth term. The contact term keeps growing as the gap closes, and it carries the trend of the estimate. The full response below divides the pinning differently when the gap is narrow.

## How large the effect is

Take \(t=t_c=t_m=2\) eV, \(d=b=2\) Å and \(A=20\) Å\(^2\), for which \(C=9.05\) eV/Å. These are round model parameters, not those of a named oxide. The numerical output below covers gaps from 2 to 10 eV.

At \(E_g=2\) eV the density decay length is 4.04 Å and \(N=0.309\) eV\(^{-1}\), or \(1.5\times10^{14}\) eV\(^{-1}\)cm\(^{-2}\). At 8 eV they are 1.13 Å and 0.056 eV\(^{-1}\), or \(2.8\times10^{13}\) eV\(^{-1}\)cm\(^{-2}\). The estimated slopes are

\[
S(2\ \text{eV})\approx\frac{1}{1+5.59+1.02}=0.13,\qquad
S(8\ \text{eV})\approx\frac{1}{1+1.02+0.15}=0.46 .
\]

Within the estimate, of the total drop in pinning strength, \(6.61-1.17=5.44\), the contact term supplies \(5.59-1.02=4.57\), or 84 percent. The mean depth falls by a factor of 7.5, but \(\langle x\rangle/\varepsilon\) falls just from 0.37 to 0.30 Å. In the estimate the shorter decay length therefore acts mainly through \(N\), not through the dipole arm; this split rests on the rigid shift and does not carry over to the full response at narrow gaps. From \(\rho_1=N(1-\lambda^2)\), with \(\lambda^2=0.61\) and 0.17, the 5.5-fold drop in \(N\) splits into a factor of 2.6 from the first-site density and 2.1 from the shorter tail.

The estimate assumes a rigid shift. A fuller calculation lets every insulator site have its own shift \(v_n\):

\[
v_n=u_0+\sum_{m,l}K_{nm}\chi_{ml}v_l,\qquad
K_{nm}=C\min(x_n,x_m).
\]

Here \(\chi_{ml}\) is the change in electron number on site \(m\) per unit shift of site \(l\), and \(x_n\) is measured from the image plane. The form of \(K\) expresses that the field of a charged sheet runs between the sheet and its image in the metal. The response \(\chi\) contains the gap-state charge, the valence polarization and the change of bond charge at the contact. No separate \(\varepsilon\) is put in. The deep value of \(v_n/u_0\) is \(S\) in the mean-field (Hartree) approximation. The response is taken about a state in which the site energies keep their bulk values up to the contact. The contact itself moves charge onto the insulator (0.23 electron per chain at a gap of 4 eV). If that charge is allowed to shift the first sites self-consistently, with the isolated chain as reference and the deep bands held at midgap, \(S\) becomes 0.09, 0.30 and 0.48 at 4, 6 and 8 eV. The values below therefore depend on the reference state, while their rise from 4 to 8 eV does not.

This gives \(S=0.04\), 0.17, 0.34 and 0.49 at gaps of 2, 4, 6 and 8 eV. The rise with the gap is confirmed at all six gaps computed, but the estimate is not uniformly accurate. At 2 eV it is three times too large; at 8 eV it is slightly too small.

The sign of the wide-gap difference can be traced. For a uniform shift at 8 eV, the charge transferred is 0.046 eV\(^{-1}\), below \(N=0.056\) eV\(^{-1}\). The value \(N\) would hold if the whole density of states on the insulator moved rigidly with its site energies. The metal levels stay where they are, however, so the mixing of the occupied states across the contact changes too, and here this returns some electrons to the insulator. Scaling both pinning terms by \(0.046/0.056\) would raise the estimate from 0.46 to about 0.51, slightly above the full value of 0.49. At 2 eV the transferred charge is 0.318 eV\(^{-1}\), just 3 percent above \(N\), which cannot explain the large discrepancy. The discrepancy lies in the potential drop inside the insulator. Since \(K_{1m}=Cb\) for all \(m\), \(v_1=u_0-Cbq\,v_1\), where \(q\) is the number of electrons lost per unit shift of the first site, and so \(1/S=(v_1/v_{\rm deep})(1+Cbq)\). The ratio \(v_1/v_{\rm deep}\) does not depend on \(b\). It is 1.11 at 8 eV but 5.0 at 2 eV, 19 at 1 eV and 76 at 0.5 eV, while the contact factor levels off: 1.8, 4.6, 5.3 and 5.6. At narrow gaps the drop inside the insulator, which the estimate keeps small, carries the trend, and \(1/S\) grows roughly as \(1/E_g^2\) rather than \(1/E_g\).

Setting \(t_c=0\) restores \(S=1\), since an isolated insulator cannot exchange charge with the metal. This shows that pinning here needs electronic contact. It does not separate gap states from bond charge, as both vanish together.

## When a wider gap does not help

Compare two systems in which all hoppings, including those of the metal, equal \(t\). With \(E_g=4\) eV and \(t=1\) eV, \(N=0.113\) eV\(^{-1}\), the mean depth is 0.41 Å and the full response gives \(S=0.32\). With \(E_g=5\) eV and \(t=4\) eV, \(N=0.122\) eV\(^{-1}\), the depth is 2.35 Å and \(S=0.14\). The system with the wider gap is pinned more strongly. Three things have changed besides the gap. The ratio \(E_g/(4t)\) falls from 1 to 0.31, which lengthens the tail. The hopping \(t\) rises fourfold, which lowers the first-site density through the \(t^2\) in the denominator of \(\rho_1\). And \(\Gamma=t_c^2/t_m\) rises from 1 to 4 eV, which partly offsets this. The first-site density still falls, from 0.093 to 0.056 eV\(^{-1}\), and the longer tail makes up the difference. The contact matters for the ranking: with \(\Gamma\) kept at 1 eV (\(t_c=2\), \(t_m=4\) eV), the second insulator has only \(N=0.045\) eV\(^{-1}\) and \(S=0.45\). With \(t_c=t_m=4\) eV for both insulators, the first has \(S=0.17\) and the reversal remains.

A ranking of insulators by gap alone is therefore unsafe. Their complex bands near the Fermi level and their coupling to the metal must be compared as well. In a three-dimensional crystal each wave vector parallel to the interface has its own \(\kappa\), and the smallest one that couples to the metal governs the far tail.

## What to do in a calculation

**Get the gap right before the charge is converged.** In the example, with the Fermi level at midgap, a gap of 4 eV in place of 6 eV at the same hopping halves \(S\) from 0.34 to 0.17. A work-function change of 0.5 eV then moves the barrier by 0.09 eV in place of 0.17 eV. Shifting the band edges afterwards does not repair this. If the gap error moves mainly one band edge, the Fermi level no longer sits at midgap, and the error in \(S\) can be smaller or larger than in this example. A change of functional may also alter the hopping, so the complex bands should be checked along with the gap.

**Make the insulator thick enough for the tail.** The density falls to 1 percent after \(\ln(100)/(2\kappa)\), or 4.6 decay lengths. That is 19 Å at a gap of 2 eV and 5 Å at 8 eV. A slab with metal on both sides needs room for two tails. If the computed gap is too small while the hopping is right and the Fermi level stays at midgap, the tail is too long and the thickness needed is overestimated. For a given gap and hopping, a Fermi level close to a band edge can call for a much thicker slab than these midgap values, because \(\kappa\) vanishes at the edge.

**Compute the slope, not just one barrier.** Use at least two metals with similar bonding to the insulator, or vary the metal's work function in a controlled way. One barrier cannot separate pinning from a constant interface dipole. The site-resolved density of states at the Fermi level then shows whether the tail has the expected \(\kappa\).

**Check what else can hold charge.** The model has no defects, no fixed charge, no exchange-correlation response and no relaxation of the ions, and it treats the metal as an ideal image plane. Defect levels in the gap can pin the Fermi level even where the metal-induced tail is weak. In a high-k oxide the ions add to the static screening. Within the estimate above, that reduces the depth term but leaves the contact term, so a large static permittivity does not by itself remove the pinning. In the full response, screening away the potential drop inside the insulator altogether raises \(S\) from 0.04 to 0.15 at 2 eV, from 0.17 to 0.28 at 4 eV and from 0.49 to 0.55 at 8 eV: the pinning remains, but at narrow gaps the gain is much larger than the estimate suggests.

## Table of computed values

```
hopping t = t_contact = t_metal: 2.0 eV
site spacing d: 2.0 angstrom
image plane to first site b: 2.0 angstrom
area per chain A: 20.0 angstrom^2
C = e^2/(eps0 A): 9.0476 eV/angstrom
Gap-state table (midgap)
gap/eV  1/(2kappa)/angstrom  N/(1/eV)  depth/angstrom  eps
  2.0    4.0410   0.30881    3.1231    8.5537
  3.0    2.7268   0.19870    1.8480    4.2851
  4.0    2.0781   0.14235    1.2361    2.7922
  6.0    1.4427   0.08488    0.6667    1.7333
  8.0    1.1346   0.05627    0.4142    1.3730
 10.0    0.9546   0.03977    0.2806    1.2144
Pinning table (C N b and C N depth/eps have no unit)
gap/eV  C*N*b  C*N*depth/eps  S_estimate  charge/(1/eV)  S_full
  2.0   5.5879   1.0201   0.1314   0.31842   0.0430
  3.0   3.5954   0.7753   0.1862   0.20108   0.0987
  4.0   2.5759   0.5702   0.2412   0.13958   0.1713
  6.0   1.5360   0.2954   0.3532   0.07645   0.3375
  8.0   1.0182   0.1536   0.4604   0.04599   0.4946
 10.0   0.7196   0.0831   0.5547   0.02944   0.6222
areal gap-state density, gap 2 eV: 1.544e+14 1/(eV cm^2)
areal gap-state density, gap 8 eV: 2.813e+13 1/(eV cm^2)
N ratio, gap 2 eV over gap 8 eV: 5.488
depth ratio, same gaps: 7.540
depth/eps, gap 2 eV: 0.3651 angstrom
depth/eps, gap 8 eV: 0.3017 angstrom
Checks, gap 4 eV
N from explicit chain: 0.14229 1/eV
charge by diagonalization: 0.13932 1/eV
charge by response: 0.13958 1/eV
cell polarizability, bands: 0.79235 angstrom^2/eV
cell polarizability, chains: 0.79235 angstrom^2/eV
S with contact hopping cut: 1.000000
Different band widths (all hoppings equal t)
gap 4 eV, t 1 eV: N = 0.11254 1/eV, depth = 0.4142 angstrom, S_full = 0.3215
gap 5 eV, t 4 eV: N = 0.12153 1/eV, depth = 2.3526 angstrom, S_full = 0.1392
```
